**Surface potential against electron quasi-Fermi potential at fixed gate voltage**

The program tests $d\psi_s/dV=C_i/(C_i+C_d+C_{ox})$ for an MOS structure on p-type silicon. Here $\psi_s$ is the surface potential, $V$ the electron quasi-Fermi potential relative to the holes, and $C_i$, $C_d$, $C_{ox}$ the inversion, depletion and oxide capacitances per area. A finite-difference Poisson solver gives the slope by shifting $V$, and gives $C_i$ and $C_d$ separately by shifting the gate voltage. The program asserts that the two sides agree within one part in a thousand at seven values of $V$, and once more with Fermi–Dirac electrons. It also asserts the local formulas for $C_i$ and $C_d$, the bound $C_i<Q_i/u_t$ (inversion charge over thermal voltage), the saturation potential and the exponential tail. Quadrature over potential confirms that the derivative of the total charge with respect to $V$, not that of the inversion charge alone, gives $C_i$. In the output the slope falls from 0.971 at $V=0$ to $1.2\times10^{-4}$ at 1.6 V, while $\psi_s$ levels off at 2.309 V. The last lines size effects outside the model, including confinement, gate depletion, tunnelling and temperature; these are estimates.

## Verification by program

```python
"""
Result under test, for an MOS structure on p-type silicon at fixed gate voltage:
    d(psi_s)/dV = Ci / (Ci + Cd + Cox)
psi_s : surface potential relative to the neutral body
V     : electron quasi-Fermi potential relative to the body (hole) one
Ci,Cd : derivatives of inversion and depletion charge magnitudes with respect
        to psi_s at fixed V;  Cox : oxide capacitance, all per unit area
The slope is found by moving V in a finite-difference Poisson solver.  Ci and Cd
are found separately, by moving the gate voltage at fixed V and summing charge.
SI units are used internally; potentials are in volts.
"""
import numpy as np
from scipy import constants as sc
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit, gamma as gamma_function

q, kB, hbar, m0 = sc.e, sc.k, sc.hbar, sc.m_e
# Chosen inputs: rough typical values for a silicon input/output transistor
T = 300.0
NA = 3e23
ni = 1e16
t_ox = 5e-9
drive = 3.0                       # gate voltage minus flat-band voltage
eps = 11.7 * sc.epsilon_0
eps_ox = 3.9 * sc.epsilon_0
mass_dos = 1.08                   # density-of-states mass / m0

ut = kB * T / q
Cox = eps_ox / t_ox
n_body = ni**2 / NA               # body electron density at V = 0
phiF = ut * np.log(NA / ni)
body_factor = np.sqrt(2 * eps * q * NA) / Cox
Nc = 2 * (mass_dos * m0 * kB * T / (2 * np.pi * hbar**2))**1.5


def saturated_potential(thermal_voltage):
    root = -body_factor / 2 + np.sqrt(body_factor**2 / 4 + drive - thermal_voltage)
    return thermal_voltage + root**2


psi_sat = saturated_potential(ut)
V_P = psi_sat - 2 * phiF


def boltzmann(psi, V):
    """Electron density and its derivative with respect to psi."""
    n = n_body * np.exp((psi - V) / ut)
    return n, n / ut


# Fermi-Dirac integral of order 1/2, tabulated by Gauss quadrature in sqrt(energy)
eta_table = np.linspace(-70, 60, 1301)
nodes, weights = np.polynomial.legendre.leggauss(200)
upper = np.sqrt(np.maximum(eta_table, 0) + 40)[:, None]
t = upper * (nodes + 1) / 2
fd_half = np.sum(weights * upper / 2 * 2 * t**2 * expit(eta_table[:, None] - t**2),
                 axis=1) / gamma_function(1.5)
log_fd = CubicSpline(eta_table, np.log(fd_half))


def fermi_dirac(psi, V):
    eta = np.log(n_body / Nc) + (psi - V) / ut
    n = Nc * np.exp(log_fd(eta))
    return n, n * log_fd(eta, 1) / ut


# Depth grid, finest at the oxide interface; each node owns a box of charge
cells, depth, stretch = 4000, 200e-9, 6.0
x = depth * np.sinh(stretch * np.arange(cells + 1) / cells) / np.sinh(stretch)
h = np.diff(x)
box = np.zeros(cells + 1)
box[:-1] += h / 2
box[1:] += h / 2


def solve_poisson(U, V, law, guess=None):
    """Newton solution for psi(x) with the oxide as surface boundary condition."""
    if guess is None:
        start = min(2 * phiF + V + 0.2, psi_sat)
        width = np.sqrt(2 * eps * start / (q * NA))
        guess = start * np.maximum(1 - x / width, 0)**2
    psi = guess.copy()
    n_deep = law(0.0, V)[0]
    for _ in range(300):
        n, dn = law(psi, V)
        rho = -q * (-NA * np.expm1(-psi / ut) + n - n_deep)
        drho = -q * (NA / ut * np.exp(-psi / ut) + dn)
        flux = eps * np.diff(psi) / h
        residual = rho * box
        residual[:-1] += flux
        residual[1:] -= flux
        residual[0] += Cox * (U - psi[0])
        residual[-1] = 0.0
        bands = np.zeros((3, cells + 1))
        bands[0, 1:] = eps / h
        bands[2, :-1] = eps / h
        bands[1] = drho * box
        bands[1, :-1] -= eps / h
        bands[1, 1:] -= eps / h
        bands[1, 0] -= Cox
        bands[1, -1] = 1.0
        bands[2, -2] = 0.0
        step = solve_banded((1, 1), bands, -residual)
        psi += np.clip(step, -0.1, 0.1)
        if np.max(np.abs(step)) < 1e-11:
            return psi
    raise AssertionError("Poisson solver did not converge")


def summed_charges(psi, V, law):
    Qi = q * np.sum((law(psi, V)[0] - law(0.0, V)[0]) * box)
    Qd = q * np.sum(-NA * np.expm1(-psi / ut) * box)
    return Qi, Qd


def response(V, law):
    """psi_s, Qi, Qd, Ci, Cd, direct slope, slope predicted by capacitances."""
    d = 2e-4
    base = solve_poisson(drive, V, law)
    Qi, Qd = summed_charges(base, V, law)
    v_hi = solve_poisson(drive, V + d, law, base)
    v_lo = solve_poisson(drive, V - d, law, base)
    direct = (v_hi[0] - v_lo[0]) / (2 * d)
    g_hi = solve_poisson(drive + d, V, law, base)
    g_lo = solve_poisson(drive - d, V, law, base)
    hi, lo = summed_charges(g_hi, V, law), summed_charges(g_lo, V, law)
    dpsi = g_hi[0] - g_lo[0]
    Ci, Cd = (hi[0] - lo[0]) / dpsi, (hi[1] - lo[1]) / dpsi
    return base[0], Qi, Qd, Ci, Cd, direct, Ci / (Ci + Cd + Cox)


print(f"T = {T:.0f} K, kT/q = {ut*1e3:.3f} mV, oxide = {t_ox*1e9:.1f} nm")
print(f"NA = {NA/1e6:.1e} cm^-3, ni = {ni/1e6:.1e} cm^-3")
print(f"gate drive VG-VFB = {drive:.2f} V")
print(f"relative permittivity: Si {eps/sc.epsilon_0:.1f}, SiO2 {eps_ox/sc.epsilon_0:.1f}")
print(f"Cox = {Cox*100:.4f} uF/cm2, body factor = {body_factor:.4f} V^0.5")
print(f"2*phiF = {2*phiF:.4f} V")
print(f"closed-form psi_sat = {psi_sat:.4f} V, V_P = {V_P:.4f} V")

results = {}
for V in (0.0, 0.5, 1.0, 1.3, 1.4, 1.5, 1.6):
    r = response(V, boltzmann)
    results[V] = r
    psi_s, Qi, Qd, Ci, Cd, direct, predicted = r
    print(f"V={V:.1f} V: psi_s={psi_s:.5f} V, Qi={Qi*100:.4e}, Qd={Qd*100:.4f} uC/cm2")
    print(f"  Ci={Ci*100:.4e}, Cd={Cd*100:.4f} uF/cm2; slope {direct:.5e}, formula {predicted:.5e}")
    # Tolerance covers finite grid spacing and finite voltage steps
    assert abs(direct / predicted - 1) < 1e-3
    # Local formulas for the two capacitances, from surface density over field
    Qs = Qi + Qd
    assert abs(Ci / (eps * q * boltzmann(psi_s, V)[0] / Qs) - 1) < 1e-3
    assert abs(Cd / (eps * q * NA / Qs) - 1) < 1e-3
    # Inversion capacitance cannot outlive inversion charge
    assert Ci < Qi / ut
    assert direct < Qi / (ut * (Cox + Cd))
    if V < V_P:                    # beyond this the difference loses its digits
        closed_Ci = (Qs**2 - 2 * eps * q * NA * (psi_s - ut)) / (2 * ut * Qs)
        assert abs(closed_Ci / Ci - 1) < 3e-3

slopes = [r[5] for r in results.values()]
assert all(a > b for a, b in zip(slopes, slopes[1:]))
source = results[0.0]
print(f"Qi/(Ci*kT/q): V=0 {source[1]/(source[3]*ut):.4f}, "
      f"V=1.6 V {results[1.6][1]/(results[1.6][3]*ut):.4f}")
print(f"bulk-electron remainder at V=0: {source[0]/ut*np.exp(-source[0]/ut):.1e}")

# Saturation value and exponential tail
plateau = solve_poisson(drive, 2.5, boltzmann)
Qi_plateau, Qd_plateau = summed_charges(plateau, 2.5, boltzmann)
print(f"V=2.5 V: psi_s = {plateau[0]:.5f} V, Qi = {Qi_plateau*100:.2e} uC/cm2")
assert abs(plateau[0] - psi_sat) < 1e-4
Cd_sat = eps * q * NA / (Cox * (drive - psi_sat))
tail_slope = Cd_sat / (Cd_sat + Cox) * np.exp(-(1.6 - V_P) / ut)
remaining = plateau[0] - results[1.6][0]
print(f"tail formula slope at V=1.6 V = {tail_slope:.5e}")
print(f"remaining rise after V=1.6 V = {remaining*1e6:.4f} uV")
print(f"kT/q times slope at V=1.6 V = {ut*results[1.6][5]*1e6:.4f} uV")
assert abs(tail_slope / results[1.6][5] - 1) < 1e-2
assert abs(remaining / (ut * results[1.6][5]) - 1) < 1e-2

# Splitting of charge derivatives, by quadrature over potential
panel_nodes, panel_weights = np.polynomial.legendre.leggauss(12)


def quadrature_charges(psi_s, V):
    edges = np.linspace(0, psi_s / ut, 81)
    half = np.diff(edges)[:, None] / 2
    u = edges[:-1, None] + half * (panel_nodes + 1)
    w = half * panel_weights * ut
    nb = n_body * np.exp(-V / ut)
    field = np.sqrt(2 * q * ut / eps * (NA * (u + np.expm1(-u)) + nb * (np.expm1(u) - u)))
    return np.array([np.sum(w * q * nb * np.expm1(u) / field),
                     np.sum(-w * q * NA * np.expm1(-u) / field)])


V_test, d = 1.3, 2e-4
psi_test = results[V_test][0]
by_V = (quadrature_charges(psi_test, V_test + d)
        - quadrature_charges(psi_test, V_test - d)) / (2 * d)
by_psi = (quadrature_charges(psi_test + d, V_test)
          - quadrature_charges(psi_test - d, V_test)) / (2 * d)
print(f"V=1.3 V, fixed psi_s: -dQi/dV = {-by_V[0]*100:.5f} uF/cm2")
print(f"  dQd/dV = {by_V[1]*100:.5f}, -dQs/dV = {-by_V.sum()*100:.5f} uF/cm2")
print(f"  Ci by quadrature = {by_psi[0]*100:.5f} uF/cm2")
assert abs(-by_V.sum() / by_psi[0] - 1) < 1e-4
assert by_V[1] > 0 and -by_V[0] > by_psi[0] * (1 + 1e-3)

# Degenerate electrons: the same slope law must hold with new capacitances
deg = response(0.0, fermi_dirac)
assert abs(deg[5] / deg[6] - 1) < 1e-3
print(f"V=0 surface density (Boltzmann) = {boltzmann(source[0],0)[0]/1e6:.2e} cm^-3")
print(f"conduction-band Nc = {Nc/1e6:.2e} cm^-3 (mass {mass_dos:.2f} m0)")
print(f"Fermi-Dirac, V=0: psi_s = {deg[0]:.4f} V, Ci = {deg[3]*100:.3f} uF/cm2")
print(f"  slope {deg[5]:.5f}, formula {deg[6]:.5f}")

# Rough confinement estimate: one triangular-well subband, two valleys
mass_normal, mass_plane = 0.92, 0.19
states = 2 * mass_plane * m0 * q / (np.pi * hbar**2)       # per area per volt
airy = -ai_zeros(1)[0][0]


def well_level(field):
    return airy * (hbar**2 / (2 * mass_normal * m0))**(1 / 3) * (q * field)**(2 / 3) / q


def confined_surface(V):
    def mismatch(psi):
        Qd = np.sqrt(2 * eps * q * NA * psi)
        Qi = Cox * (drive - psi) - Qd
        level = well_level((Qd + Qi / 2) / eps)
        filling = (psi - V - level) / ut + np.log(n_body / Nc)
        return Qi - q * states * ut * np.logaddexp(0, filling)
    return brentq(mismatch, 0.5, psi_sat, xtol=1e-13)


psi_q = confined_surface(0.0)
slope_q = (confined_surface(1e-3) - confined_surface(-1e-3)) / 2e-3
field_sat = Qd_plateau / eps
knee_shift = well_level(field_sat) - ut * np.log(states * field_sat / Nc)
print(f"one-subband estimate, V=0: psi_s = {psi_q:.3f} V, slope = {slope_q:.3f}")
print(f"  masses {mass_normal:.2f}, {mass_plane:.2f} m0; knee lowered by {knee_shift*1e3:.0f} mV")

# Other neglected effects, for the example's own numbers
gate_doping = 1e26
gate_drop = (source[1] + source[2])**2 / (2 * q * eps * gate_doping)
V_ox = drive - source[0]
field_ox = V_ox / t_ox
barrier, mass_ox = 3.1, 0.5
assert V_ox < barrier
exponent_ox = (4 * np.sqrt(2 * mass_ox * m0 * q) / (3 * hbar * field_ox)
               * (barrier**1.5 - (barrier - V_ox)**1.5))
J_gate = q**2 * field_ox**2 / (16 * np.pi**2 * hbar * barrier) * np.exp(-exponent_ox)
gap, mass_tunnel = 1.12, 0.2
exponent_band = 4 * np.sqrt(2 * mass_tunnel * m0 * q) * gap**1.5 / (3 * hbar * field_sat)
T_hot = 400.0
ut_hot = kB * T_hot / q
ni_hot = ni * (T_hot / T)**1.5 * np.exp(gap / 2 * (1 / ut - 1 / ut_hot))
psi_hot = saturated_potential(ut_hot)
V_P_hot = psi_hot - 2 * ut_hot * np.log(NA / ni_hot)
width_sat = np.sqrt(2 * eps * psi_sat / (q * NA))
lateral = np.sqrt(eps / eps_ox * t_ox * width_sat)
print(f"gate depletion drop, {gate_doping/1e6:.0e} cm^-3 gate, V=0: {gate_drop*1e3:.1f} mV")
print(f"oxide field at V=0 = {field_ox/1e8:.2f} MV/cm")
print(f"gate tunnelling: barrier {barrier:.1f} eV, mass {mass_ox:.1f} m0, exponent {exponent_ox:.1f}")
print(f"  rough gate current density = {J_gate/1e4:.0e} A/cm2")
print(f"silicon surface field in saturation = {field_sat/1e8:.3f} MV/cm")
print(f"band-to-band: gap {gap:.2f} eV, mass {mass_tunnel:.1f} m0, exponent {exponent_band:.0f}")
print(f"at {T_hot:.0f} K: psi_sat = {psi_hot:.4f} V, V_P = {V_P_hot:.3f} V")
print(f"depletion width = {width_sat*1e9:.1f} nm, lateral length = {lateral*1e9:.1f} nm")
print("done: every assertion held")
```

Output:

```
T = 300 K, kT/q = 25.852 mV, oxide = 5.0 nm
NA = 3.0e+17 cm^-3, ni = 1.0e+10 cm^-3
gate drive VG-VFB = 3.00 V
relative permittivity: Si 11.7, SiO2 3.9
Cox = 0.6906 uF/cm2, body factor = 0.4569 V^0.5
2*phiF = 0.8902 V
closed-form psi_sat = 2.3095 V, V_P = 1.4193 V
V=0.0 V: psi_s=1.05796 V, Qi=1.0287e+00, Qd=0.3126 uC/cm2
  Ci=2.4458e+01, Cd=0.0371 uF/cm2; slope 9.71105e-01, formula 9.71105e-01
V=0.5 V: psi_s=1.54056 V, Qi=6.2355e-01, Qd=0.3844 uC/cm2
  Ci=1.6600e+01, Cd=0.0494 uF/cm2; slope 9.57322e-01, formula 9.57322e-01
V=1.0 V: psi_s=2.01040 V, Qi=2.4029e-01, Qd=0.4432 uC/cm2
  Ci=7.6255e+00, Cd=0.0729 uF/cm2; slope 9.08990e-01, formula 9.08990e-01
V=1.3 V: psi_s=2.26015 V, Qi=3.9482e-02, Qd=0.4715 uC/cm2
  Ci=1.4601e+00, Cd=0.0974 uF/cm2; slope 6.49463e-01, formula 6.49464e-01
V=1.4 V: psi_s=2.30377 V, Qi=4.5773e-03, Qd=0.4763 uC/cm2
  Ci=1.7521e-01, Cd=0.1036 uF/cm2; slope 1.80744e-01, formula 1.80744e-01
V=1.5 V: psi_s=2.30934 V, Qi=1.1908e-04, Qd=0.4769 uC/cm2
  Ci=4.5792e-03, Cd=0.1044 uF/cm2; slope 5.72689e-03, formula 5.72688e-03
V=1.6 V: psi_s=2.30949 V, Qi=2.5026e-06, Qd=0.4769 uC/cm2
  Ci=9.6251e-05, Cd=0.1044 uF/cm2; slope 1.21050e-04, formula 1.21049e-04
Qi/(Ci*kT/q): V=0 1.6269, V=1.6 V 1.0058
bulk-electron remainder at V=0: 6.9e-17
V=2.5 V: psi_s = 2.30949 V, Qi = 1.90e-21 uC/cm2
tail formula slope at V=1.6 V = 1.21078e-04
remaining rise after V=1.6 V = 3.1297 uV
kT/q times slope at V=1.6 V = 3.1294 uV
V=1.3 V, fixed psi_s: -dQi/dV = 1.46839 uF/cm2
  dQd/dV = 0.00826, -dQs/dV = 1.46014 uF/cm2
  Ci by quadrature = 1.46014 uF/cm2
V=0 surface density (Boltzmann) = 1.98e+20 cm^-3
conduction-band Nc = 2.82e+19 cm^-3 (mass 1.08 m0)
Fermi-Dirac, V=0: psi_s = 1.0795 V, Ci = 14.408 uF/cm2
  slope 0.95189, formula 0.95189
one-subband estimate, V=0: psi_s = 1.183 V, slope = 0.928
  masses 0.92, 0.19 m0; knee lowered by 79 mV
gate depletion drop, 1e+20 cm^-3 gate, V=0: 54.2 mV
oxide field at V=0 = 3.88 MV/cm
gate tunnelling: barrier 3.1 eV, mass 0.5 m0, exponent 52.4
  rough gate current density = 1e-16 A/cm2
silicon surface field in saturation = 0.460 MV/cm
band-to-band: gap 1.12 eV, mass 0.2 m0, exponent 79
at 400 K: psi_sat = 2.3106 V, V_P = 1.527 V
depletion width = 99.8 nm, lateral length = 38.7 nm
done: every assertion held
```
